**Light-hole and split-off repulsion under (001) biaxial strain**

The program tests the valence edges E_HH = −Q, E_LH = Q + s and E_SO = −D − s at k = 0, where s = 2Q²/D at leading order. Here Q = −b(e_par − e_perp), b is the tetragonal deformation potential, D is the spin-orbit splitting, and e_par and e_perp are the in-plane and normal strains. It builds the six-state matrix from angular-momentum operators and asserts that its numerical eigenvalues, mixing weight and small-strain series agree with the derived formulas. It also asserts that the repulsion vanishes when the light-hole–split-off coupling is removed, that the heavy and light edges do not recross at the sampled strains, and that the elastic relations follow from energy minimization. For a GaAs layer at −0.8 % strain with rough parameters, the output gives a leading repulsion of 4.44 meV, a full repulsion of 4.76 meV and a heavy-light splitting of 50.2 meV. Losing 20 % of the strain lowers that splitting by 9.2 meV, and changing b from −1.8 to −2.0 eV raises it by about 5 meV, so either can hide the repulsion in a measured splitting. For tensile silicon, where Q/D = 0.68, the leading formula gives 40.2 meV against a full value of 19.1 meV.

## Program and output

```python
"""
Valence edges at k = 0 under (001) biaxial strain.
Result under test: the light-hole (LH) and split-off (SO) edges repel by
    s = (-(D+Q) + sqrt((D+Q)^2 + 8 Q^2))/2 = 2 Q^2/D + higher orders,
while E_HH = -Q, E_LH = Q + s, E_SO = -D - s.
Q = -b (e_par - e_perp); b: tetragonal deformation potential;
D: spin-orbit splitting; e_par, e_perp: in-plane and normal strain.
Energies are electron energies from the unstrained valence top, with the
common hydrostatic shift removed. Material parameters are rough values.
"""
import numpy as np
from scipy.constants import hbar, m_e, e as q_e, k as k_B
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

# Angular momentum L = 1 in the basis m = 1, 0, -1; spin basis up, down.
raise_L = np.sqrt(2) * np.diag([1.0, 1.0], 1)
Lx = (raise_L + raise_L.T) / 2
Ly = (raise_L - raise_L.T) / 2j
Lz = np.diag([1.0, 0.0, -1.0])
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]
L_dot_sigma = sum(np.kron(L, p) for L, p in zip((Lx, Ly, Lz), pauli))
Jz = np.kron(Lz, np.eye(2)) + np.kron(np.eye(3), pauli[2]) / 2


def six_state_matrix(b, e_par, e_perp, D):
    strain = sum((L @ L - 2 * np.eye(3) / 3) * e_ii
                 for L, e_ii in zip((Lx, Ly, Lz), (e_par, e_par, e_perp)))
    return (np.kron(-3 * b * strain, np.eye(2))
            + D / 3 * (L_dot_sigma - np.eye(6)))


def half_sector(H):
    """Block with J_z = +1/2: states (m=1, down) and (m=0, up)."""
    return H[np.ix_([1, 2], [1, 2])]


def edges(b, e_par, e_perp, D):
    """HH, LH, SO edges by numerical diagonalization."""
    H = six_state_matrix(b, e_par, e_perp, D)
    low, high = np.linalg.eigvalsh(half_sector(H))
    return H[0, 0].real, high, low


def repulsion(Q, D):
    return (-(D + Q) + np.sqrt((D + Q)**2 + 8 * Q**2)) / 2


# ---- Matrix elements, edges, mixing and absence of recrossing ----
LH_state = np.array([np.sqrt(1 / 3), np.sqrt(2 / 3)])
SO_state = np.array([np.sqrt(2 / 3), -np.sqrt(1 / 3)])
for x in (-4.0, -0.7, -0.2, -0.03, 0.05, 0.3, 1.5, 5.0):
    H = six_state_matrix(-1.0, x, 0.0, 1.0)      # here D = 1 and Q = x
    assert np.allclose(H @ Jz, Jz @ H, atol=1e-12)
    hh, lh, so = edges(-1.0, x, 0.0, 1.0)
    assert np.allclose(np.linalg.eigvalsh(H),
                       np.sort([hh, hh, lh, lh, so, so]), atol=1e-11)
    s = repulsion(x, 1.0)
    assert np.allclose([hh, lh, so], [-x, x + s, -1 - s], atol=1e-11)
    assert (lh - hh) * x > 0
    block = half_sector(H)
    assert abs(LH_state @ block @ LH_state - x) < 1e-12
    assert abs(SO_state @ block @ SO_state + 1) < 1e-12
    assert abs(LH_state @ block @ SO_state + np.sqrt(2) * x) < 1e-12
    upper = np.linalg.eigh(block)[1][:, 1]
    assert abs(abs(SO_state @ upper)**2 - s / (2 * s + 1 + x)) < 1e-11
    # Removing only the LH-SO coupling must remove the repulsion.
    P_LH = np.outer(LH_state, LH_state)
    P_SO = np.outer(SO_state, SO_state)
    uncoupled = P_LH @ block @ P_LH + P_SO @ block @ P_SO
    assert np.allclose(np.linalg.eigvalsh(uncoupled), np.sort([x, -1]),
                       atol=1e-11)

# ---- Series coefficients from diagonalized edges at small +Q and -Q ----
h = 0.01
s_plus = edges(-1.0, h, 0.0, 1.0)[1] - h
s_minus = edges(-1.0, -h, 0.0, 1.0)[1] + h
c2 = (s_plus + s_minus) / (2 * h**2)
c3 = (s_plus - s_minus) / (2 * h**3)
c4 = (c2 - 2) / h**2
# Tolerances cover the next even or odd term of the series at this h.
assert abs(c2 - 2) < 1e-3 and abs(c3 + 2) < 2e-3 and abs(c4 + 2) < 2e-3


# ---- Convergence radius: nearest complex Q/D where LH and SO meet ----
def complex_gap(x):
    roots = np.linalg.eigvals(half_sector(
        six_state_matrix(-1.0, x, 0.0, 1.0)))
    return abs(roots[0] - roots[1])


branch = (-1 + 1j * np.sqrt(8)) / 9
assert complex_gap(branch) < 1e-6 and abs(abs(branch) - 1 / 3) < 1e-12
assert min(complex_gap(r * np.exp(1j * phi))
           for r in np.linspace(0, 0.32, 17)
           for phi in np.linspace(0, 2 * np.pi, 73)) > 0.2


# ---- Elastic response of a film with a free surface ----
def normal_strain(e_par, C11, C12):
    return -2 * C12 / C11 * e_par


def elastic_energy(e_par, e_perp, C11, C12):
    return (C11 * (2 * e_par**2 + e_perp**2) / 2
            + C12 * (e_par**2 + 2 * e_par * e_perp))


def relaxed(e_par, C11, C12):
    return minimize_scalar(lambda z: elastic_energy(e_par, z, C11, C12))


C11, C12 = 119.0, 54.0                           # GPa
e_par = -0.008
e_perp = normal_strain(e_par, C11, C12)
# Strains in percent keep the minimization well scaled.
assert abs(relaxed(100 * e_par, C11, C12).x - 100 * e_perp) < 1e-5
stress = (C11 + C12 - 2 * C12**2 / C11) * e_par
step = 0.01
slope = (relaxed(100 * e_par + step, C11, C12).fun
         - relaxed(100 * e_par - step, C11, C12).fun) / (2 * step)
assert abs(slope / 200 - stress) < 1e-6

# ---- Worked example: compressed GaAs layer, energies in meV ----
b, D = -1800.0, 340.0
thickness_nm, temperature = 100.0, 300.0


def film_edges(strain, b_value=b):
    return edges(b_value, strain, normal_strain(strain, C11, C12), D)


Q = -b * (e_par - e_perp)
hh, lh, so = film_edges(e_par)
s_full, s_lead = lh - Q, 2 * Q**2 / D
splitting = hh - lh
s_three = s_lead - 2 * Q**3 / D**2 - 2 * Q**4 / D**3
weight = s_full / (2 * s_full + D + Q)
assert abs(s_three - s_full) < abs(s_lead - s_full) / 10

print("GaAS LAYER, rough typical parameters".replace("GaAS", "GaAs"))
print(f"C11, C12 = {C11:.0f}, {C12:.0f} GPa")
print(f"b = {b/1000:.2f} eV; D = {D:.0f} meV")
print(f"in-plane strain = {100*e_par:.2f} %")
print(f"normal strain = {100*e_perp:.3f} %")
print(f"film stress = {stress:.3f} GPa")
print(f"Q = {Q:.2f} meV; Q/D = {Q/D:.4f}")
print(f"first-order splitting 2|Q| = {2*abs(Q):.2f} meV")
print(f"leading repulsion 2Q^2/D = {s_lead:.3f} meV")
print(f"three-term repulsion = {s_three:.3f} meV")
print(f"full repulsion s = {s_full:.3f} meV")
print(f"leading/full repulsion = {s_lead/s_full:.4f}")
print(f"HH, LH, SO edges = {hh:.2f}, {lh:.2f}, {so:.2f} meV")
print(f"HH-LH splitting = {splitting:.2f} meV")
print(f"SO weight in LH state = {100*weight:.3f} %")
print(f"leading SO weight 2Q^2/D^2 = {200*Q**2/D**2:.3f} %")

print("OTHER STRAINS, same GaAs parameters")
print("strain %, Q, 2Q^2/D, s, E_LH-E_HH (last four in meV)")
for strain in (-0.016, -0.004, 0.004, 0.008, 0.016):
    q = -b * (strain - normal_strain(strain, C11, C12))
    top, light, _ = film_edges(strain)
    print(f"{100*strain:5.2f} {q:8.2f} {2*q*q/D:8.3f} "
          f"{light-q:8.3f} {light-top:8.2f}")

# ---- Size of neglected or uncertain effects ----
hh_r, lh_r, _ = film_edges(0.8 * e_par)
hh_b, lh_b, _ = film_edges(e_par, b - 200.0)
coupling = 1.1 * np.sqrt(2) * Q
s_changed = np.linalg.eigvalsh([[Q, coupling], [coupling, -D]])[1] - Q
quadratic_strain = abs(b) * (e_par - e_perp)**2
remote_gap = 4500.0
remote_shift = (2 * Q)**2 / remote_gap


def wall_energy(mass_ratio):
    """Hard-wall ground-state energy in meV."""
    L = thickness_nm * 1e-9
    return (np.pi * hbar / L)**2 / (2 * mass_ratio * m_e) / q_e * 1000


mass_HH, mass_LH = 0.35, 0.09
n = 400
dz = thickness_nm * 1e-9 / (n + 1)
kinetic = hbar**2 / (2 * mass_HH * m_e * dz**2) / q_e * 1000
ground = eigh_tridiagonal(np.full(n, 2.0), np.full(n - 1, -1.0),
                          select="i", select_range=(0, 0))[0][0] * kinetic
assert abs(ground / wall_energy(mass_HH) - 1) < 1e-4
confinement = wall_energy(mass_LH) - wall_energy(mass_HH)
thermal = k_B * temperature / q_e * 1000

print("NEGLECTED OR UNCERTAIN EFFECTS, GaAs layer")
print(f"splitting change, 20 % strain loss: "
      f"{hh_r-lh_r-splitting:.2f} meV")
print(f"splitting change, b = {(b-200)/1000:.2f} eV: "
      f"{hh_b-lh_b-splitting:.2f} meV")
print(f"repulsion change, LH-SO coupling +10 %: "
      f"{s_changed-s_full:.2f} meV")
print(f"quadratic strain, size |b|(e_par-e_perp)^2: "
      f"{quadratic_strain:.2f} meV")
print(f"remote p band: assumed gap {remote_gap/1000:.1f} eV, "
      f"coupling 2|Q|")
print(f"remote p band, size of shift: {remote_shift:.2f} meV")
print(f"thickness = {thickness_nm:.0f} nm; HH, LH masses = "
      f"{mass_HH:.2f}, {mass_LH:.2f} m_e")
print(f"hard-wall confinement, added HH-LH splitting: "
      f"{confinement:.2f} meV")
print(f"thermal energy at {temperature:.0f} K: {thermal:.2f} meV")
print(f"splitting / thermal energy = {splitting/thermal:.2f}")

# ---- Small spin-orbit splitting: tensile silicon ----
b_si, D_si, C11_si, C12_si, strain_si = -2100.0, 44.0, 166.0, 64.0, 0.008
perp_si = normal_strain(strain_si, C11_si, C12_si)
Q_si = -b_si * (strain_si - perp_si)
hh_si, lh_si, _ = edges(b_si, strain_si, perp_si, D_si)
s_si = lh_si - Q_si
assert Q_si / D_si > 1 / 3 and 2 * Q_si**2 / D_si > 1.5 * s_si
print("TENSILE SILICON, rough typical parameters")
print(f"C11, C12 = {C11_si:.0f}, {C12_si:.0f} GPa; "
      f"b = {b_si/1000:.2f} eV; D = {D_si:.0f} meV")
print(f"in-plane strain = {100*strain_si:.2f} %; "
      f"normal strain = {100*perp_si:.3f} %")
print(f"Q = {Q_si:.2f} meV; Q/D = {Q_si/D_si:.3f}")
print(f"leading repulsion = {2*Q_si**2/D_si:.2f} meV")
print(f"full repulsion = {s_si:.2f} meV")
print(f"E_LH-E_HH = {lh_si-hh_si:.2f} meV")

print("SERIES CHECK, diagonalized edges")
print(f"coefficients of (Q/D)^2,3,4: {c2:.4f}, {c3:.4f}, {c4:.4f}")
print(f"modulus of branch point Q/D = {abs(branch):.4f}")
print("all tests passed")
```

Output:

```
GaAs LAYER, rough typical parameters
C11, C12 = 119, 54 GPa
b = -1.80 eV; D = 340 meV
in-plane strain = -0.80 %
normal strain = 0.726 %
film stress = -0.992 GPa
Q = -27.47 meV; Q/D = -0.0808
first-order splitting 2|Q| = 54.94 meV
leading repulsion 2Q^2/D = 4.438 meV
three-term repulsion = 4.768 meV
full repulsion s = 4.756 meV
leading/full repulsion = 0.9332
HH, LH, SO edges = 27.47, -22.71, -344.76 meV
HH-LH splitting = 50.18 meV
SO weight in LH state = 1.477 %
leading SO weight 2Q^2/D^2 = 1.305 %
OTHER STRAINS, same GaAs parameters
strain %, Q, 2Q^2/D, s, E_LH-E_HH (last four in meV)
-1.60   -54.94   17.754   19.800   -90.08
-0.40   -13.73    1.110    1.152   -26.32
 0.40    13.73    1.110    1.063    28.53
 0.80    27.47    4.438    4.062    59.00
 1.60    54.94   17.754   14.735   124.61
NEGLECTED OR UNCERTAIN EFFECTS, GaAs layer
splitting change, 20 % strain loss: -9.24 meV
splitting change, b = -2.00 eV: 4.95 meV
repulsion change, LH-SO coupling +10 %: 0.98 meV
quadratic strain, size |b|(e_par-e_perp)^2: 0.42 meV
remote p band: assumed gap 4.5 eV, coupling 2|Q|
remote p band, size of shift: 0.67 meV
thickness = 100 nm; HH, LH masses = 0.35, 0.09 m_e
hard-wall confinement, added HH-LH splitting: 0.31 meV
thermal energy at 300 K: 25.85 meV
splitting / thermal energy = 1.94
TENSILE SILICON, rough typical parameters
C11, C12 = 166, 64 GPa; b = -2.10 eV; D = 44 meV
in-plane strain = 0.80 %; normal strain = -0.617 %
Q = 29.75 meV; Q/D = 0.676
leading repulsion = 40.24 meV
full repulsion = 19.07 meV
E_LH-E_HH = 78.58 meV
SERIES CHECK, diagonalized edges
coefficients of (Q/D)^2,3,4: 1.9998, -1.9990, -2.0006
modulus of branch point Q/D = 0.3333
all tests passed
```
